# Drain saturation and trap-controlled swing in a fully depleted thin-film transistor, part 2

Below threshold, does the drain current of an n-channel transistor saturate with $V_T=kT/q$ or with $nV_T$, where $n$ is the factor in the gate swing $S=nV_T\ln 10$? The questioner's first picture was diffusion in a flat potential, with the electron density lower at the drain by $\exp(-V_D/V_T)$.

The film occupies $0<x<t$, with the gate oxide at $x=0$ and zero normal field at the back. The channel, of width $W$, runs from source ($y=0$, $V=0$) to drain ($y=L$, $V=V_D$). Here $V$ is the electron quasi-Fermi potential, $\psi$ the electrostatic potential, $v$ the gate voltage from flat band at the source, and $\eta=E_F-E_C$ the quasi-Fermi level from the conduction-band edge, in eV. The uniform traps, $g$ per volume and eV, are neutral as a whole when filled to $E_0$. $N_D$ is the ionized donor density, $N_C$ the effective density of states, $\mu$ the mobility and $\varepsilon$ the film permittivity. Per area, $C_{ox}$ is the oxide capacitance, $C_t=qgt$ the trap capacitance and $Q$ the magnitude of the mobile charge, which is neglected in the electrostatics.

$$\eta_N=E_0+\frac{N_D}{g},\qquad u\equiv\psi-V=\eta-\eta_N$$

In a thin film, with steady trap filling,

$$C_{ox}(v-\psi)=C_t(\psi-V),\qquad \psi-V=\frac{v-V}{n},\qquad n=1+\frac{C_t}{C_{ox}},$$

$$Q(0)=qN_Ct\,e^{\eta_N/V_T}e^{v/(nV_T)},\qquad I=\mu\frac{W}{L}\,nV_T\,Q(0)\left[1-e^{-V_D/(nV_T)}\right].$$

Drift carries the share $(n-1)/n$ of $I$. Bending across the film, with $\tau=t/\lambda$, $\lambda^2=\varepsilon/(qg)$ and $u_s$ the value at the oxide, gives

$$u(x)=u_s\frac{\cosh[(t-x)/\lambda]}{\cosh\tau},\qquad n=\frac{C_t}{C_{ox}}+\tau\coth\tau\simeq1+\frac{C_t}{C_{ox}}+\frac{\tau^2}{3}.$$

Raising $\psi$, $V$ and $v$ together leaves the charge balance unchanged, the gate being the one outside reference. For a film uniform along the channel, with plateau current $I_{sat}$, this symmetry gives

$$\frac{I(v,V_D)}{I_{sat}(v)}=1-\frac{I_{sat}(v-V_D)}{I_{sat}(v)} .$$

Then $g_m=\partial I/\partial v$ in saturation equals $g_d=\partial I/\partial V_D$ at $V_D=0$. For $\mu\propto Q^{\gamma}$, swing and saturation are both governed by $n/(1+\gamma)$.

**Q.** Now suppose the traps are slow. I set the gate, wait, and then step the drain so fast that no trap can empty.

**A.** Then the law fails, in the way your first picture suggests. Before the step $V=0$ everywhere, and in the thin film $\psi_0=v/n$. The film charge stays at $-C_t\psi_0$ afterwards, so the balance is

$$C_{ox}(v-\psi)=C_t\psi_0 .$$

The old potential $\psi=\psi_0$ still satisfies it at every point of the channel. The band does not follow the drain, $Q=Q(0)e^{-V/V_T}$, and

$$I_{fast}=\mu\frac WL V_TQ(0)\left[1-e^{-V_D/V_T}\right].$$

The plateau is lower by the factor $n$. This requires traps so slow that the electrons they emit add a negligible current, which means little capture during a transit of the channel. Yet if the traps settle at each new gate voltage before the drain is stepped, $Q(0)\propto e^{v/(nV_T)}$ and the swing is unchanged. A trap-limited swing alone therefore does not tell which drain law applies. The conductances do: here $g_m=I_{sat}/(nV_T)$ and $I_{sat}=V_Tg_d(0)$, so $g_m/g_d(0)=1/n$ instead of 1.

**Q.** And a second electrode behind the film?

**A.** It is another outside reference, and the symmetry is lost if its voltage is held. Let its capacitance be $C_b$ and its voltage from flat band $v_b$. In the thin film

$$C_{ox}(v-\psi)+C_b(v_b-\psi)=C_t(\psi-V).$$

Solving for $\psi$ and subtracting $V$,

$$\psi-V=\frac{C_{ox}v+C_bv_b-(C_{ox}+C_b)V}{C_{ox}+C_b+C_t}.$$

The coefficients of $v$ and of $-V$ now differ. Their inverses are the gate and drain factors:

$$n_{gate}=1+\frac{C_t+C_b}{C_{ox}},\qquad
n_{drain}=1+\frac{C_t}{C_{ox}+C_b}.$$

Without traps the drain factor is 1 while the gate factor is $1+C_b/C_{ox}$. A transistor whose depletion layer couples to a grounded body behaves nearly like this, with the layer's capacitance, taken as constant, in place of $C_b$; its gate factor can be a few per cent larger, because the electron layer narrows as the surface field grows. If instead the second electrode is tied to the gate, $v_b$ moves with $v$ and both factors equal $1+C_t/(C_{ox}+C_b)$. A single outside reference, one gate or tied gates, is thus a condition of the law. Source and drain become outside references too once their field reaches the back surface through air, passivation or substrate; the zero field assumed there leaves this out, and it is sized below.

**Q.** Let me see numbers for a definite device.

**A.** Take rough values of the kind met in amorphous In-Ga-Zn-O: a 20 nm film of relative permittivity 10 on 100 nm of SiO$_2$, $g=10^{17}$ cm$^{-3}$eV$^{-1}$, $N_D=4\times10^{16}$ cm$^{-3}$, $N_C=5\times10^{18}$ cm$^{-3}$, $\mu=10$ cm$^2$/Vs, $W/L=100/10$ µm and $T=300$ K. With $E_0=-0.6$ eV the balance level is $\eta_N=-0.6+0.4=-0.2$ eV. The gate is at $v=-0.30$ V, counted from the flat band of traps and donors alone, $\eta=\eta_N$. With the mobile charge included the true flat band lies at $\eta=-0.213$ eV, 13 mV lower in $v$; a gate at $-0.30$ V from that point would give a plateau of 7.2 pA instead of the 9.3 pA found below.

The capacitances are $C_{ox}=34.53$ and $C_t=32.04$ nF/cm$^2$, and $\tau=0.269$. Thus

$$n\simeq1+\frac{32.04}{34.53}+\frac{0.269^2}{3}=1.928+0.024=1.952 .$$

With $V_T=25.85$ mV, $nV_T=50.5$ mV and $S=116$ mV per decade. The mean level at the source is

$$\eta=-0.200-\frac{0.30}{1.952}=-0.354\ \text{eV},$$

which gives $Q(0)/q=1.14\times10^7$ cm$^{-2}$. The plateau current is

$$10\times10\times0.0505\times1.602\times10^{-19}\times1.14\times10^{7}\ \text{A}\simeq9.2\ \text{pA}.$$

Reaching 95 % of it takes $V_D=nV_T\ln20=151$ mV, against 77 mV for a law with $V_T$ alone.

**Q.** Those figures use your approximations. What does Poisson's equation say if you keep the mobile charge and the finite trap band?

**A.** A numerical solution across this film, with traps from $-1.5$ to $0$ eV, gives $n=1.955$ from the swing and a plateau of 9.27 pA. The cosh formula puts $u$ at $-157.4$ mV at the oxide and $-151.9$ mV at the back, a bending of about $0.2\,V_T$, and the numerical values agree with these within 0.5 mV. The fractions of the plateau are:

| $V_D$ (mV) | law, $n=1.952$ | Poisson | law, $V_T$ alone |
|---|---|---|---|
| 25 | 0.391 | 0.390 | 0.620 |
| 50 | 0.629 | 0.628 | 0.855 |
| 100 | 0.862 | 0.862 | 0.979 |
| 200 | 0.981 | 0.981 | 1.000 |

With $\gamma=0.2$ in the mobility, the same solution gives a swing factor of 1.629, close to $1.952/1.2=1.627$, and the saturation curve agreed with that measured factor within 0.01 of the plateau.

**Q.** That calculation still assumes that the field along the channel is negligible.

**A.** A second calculation keeps the lateral field in the film, though not in the oxide. It treats the film as a thin sheet and solves

$$\varepsilon t\frac{d^2\psi}{dy^2}+C_{ox}(v-\psi)-C_t(\psi-V)=0$$

together with current continuity, with contacts that hold $u=0$ at both ends. In this sheet model disturbances die out along $y$ over $\sqrt{\varepsilon t/(C_{ox}+C_t)}=52$ nm. That is shorter than the oxide is thick, so the figure is only a guide; with the field in the oxide also two-dimensional the decay length is 69 nm, still below 1 % of $L$. At $V_D=0.5$ V the current is 8.78 pA, 3.5 % above the 8.48 pA of the thin-film formula with $n=1.928$. The calculation differs from that formula only by the lateral term and the contact conditions, so the excess measures their combined effect within the sheet model. With oxide and film both two-dimensional, and the potential linear across the oxide at the channel ends, the excess over the long-channel current is about 4.6 %, and the fraction at 50 mV quoted next moves from 0.628 to 0.621. At mid-channel, for $V_D=100$ mV, the drift share is 0.481, as $(n-1)/n$ requires.

At $V_D=50$ mV the current is 0.628 of its value at 0.5 V with following traps, and 0.846 with frozen ones. The corresponding laws give 0.633 and 0.855. The frozen plateau is lower by a factor 1.92, while both cases have a swing factor of 1.93. The ratio $g_m/g_d(0)$ is 1.01 for following and 0.53 for frozen traps, against 1 and $1/1.928=0.52$.

With a back electrode of $C_b=C_{ox}$ held at $v_b=-0.30$ V, the gate factor is 2.93 in both formula and solution. At 50 mV the solution gives 0.729 of its value at 0.5 V. The drain factor 1.464 predicts $1-e^{-50/37.8}=0.73$, whereas the gate factor would predict 0.48.

The single-gate figures take the field behind the film as zero. If the sheet model is given a dielectric half-space there, with source and drain contacts in the plane of the film, their fringe field matters. With air the current at 0.5 V is about 9.3 pA, the fraction at 50 mV 0.61 and $g_m/g_d(0)$ 1.04; with a relative permittivity of 3.9 they are about 10.7 pA, 0.57 and 1.11. From 0.5 to 2 V the current then rises by a further 10 % and 30 %, against 1 % without that field, while the swing factor stays between 1.93 and 1.96.

**Q.** Can the traps in your example follow the drain at all?

**A.** If one waits. A trap at the quasi-Fermi level emits in a time $e^{-\eta/V_T}/(\sigma v_{th}N_C)$. With the rough values $\sigma=10^{-16}$ cm$^2$ for the capture cross-section and $v_{th}=10^7$ cm/s for the thermal speed, this is 0.17 ms at the source. Only the product $\sigma v_{th}$ enters; the mass of $0.34\,m_e$ implied by $N_C$ gives a speed about twice as large, which would halve the emission times. At the drain the level is deeper by $V_D/n$, and for $V_D=200$ mV the time is 9 ms.

The trapped charge must also leave through the channel. The trapped electron charge per area changes by $-(C_t/n)\,dV$, so conservation of electrons gives

$$\frac{C_t}{n}\frac{\partial V}{\partial t}=\frac{\partial}{\partial y}\left(\mu Q\frac{\partial V}{\partial y}\right),$$

where $t$ in the derivative denotes time. The scale of this diffusion is $L^2C_t/(n\mu Q(0))=0.9$ ms. Its slowest mode is shorter: the scale divided by $\pi^2$, 0.09 ms, at small $V_D$, and 0.23 ms at 200 mV, where $Q$ is smaller near the drain. With capture and emission followed in time in the thin film, the drain current is within 1 % of its steady value about 3 ms after a 200 mV step, so a dwell of 10 ms at each point is enough for these values. Before that the drain current lies above its steady value, 2.8 times at 10 µs and 1.8 times at 0.1 ms, because the emitted electrons leave through the drain. With this cross-section the frozen plateau is never seen; with $\sigma=10^{-21}$ cm$^2$ it appears and lasts about 0.1 s. The emission times scale inversely with both $\sigma$ and $Q(0)$, the charging time inversely with $Q(0)$ alone, so deeper bias or a smaller cross-section calls for more patience.

**Q.** Which of your other omissions matters most in a real film?

**A.** For the value of $n$, the assumed traps. Traps at the oxide interface or the back surface add to $C_t$: a uniform $10^{11}$ cm$^{-2}$eV$^{-1}$, half of $gt$, raises the swing factor from 1.955 to 2.43 at the same sheet charge, and the drain law with that factor holds within 0.001 of the plateau. The deep-trap density depends on processing, and the value used here is only an example. A film may also have a band tail, which adds to the trap capacitance. At the source level of this example, a tail of $10^{20}$ cm$^{-3}$eV$^{-1}$ at the band edge with a 15 meV decay adds 0.2 % to the uniform-trap capacitance. A tail of $10^{19}$ cm$^{-3}$eV$^{-1}$ with a 50 meV decay adds 14 %. In the second case the local $n$ rises by about $0.138\times0.928=0.13$, or 7 % of its value, if the level is held. At the same gate voltage the tail charge deepens the level and the rise is 0.12, while the swing factor of the plateau current, which averages over deeper levels, rises by 0.08. The local $n$ changes with gate voltage. The exponential law is then approximate (here within 0.005 of the plateau when the measured swing factor is used), but the relation between $I(v,V_D)$ and $I_{sat}(v-V_D)$ remains, under its own conditions.

The effects in this paragraph are smaller than that of the broad tail. The capacitance of the mobile charge is 0.2 % of $C_t$. The band occupation factor $e^{\eta/V_T}$ is about $10^{-6}$, so degeneracy is absent. The oxide field is 0.014 MV/cm at the source and 0.04 MV/cm where $V=0.5$ V, far below the rough 10 MV/cm at which SiO$_2$ breaks down. Leakage in parallel with the channel is outside the model and would have to be small against 9 pA.

The charge has also been smeared out, although the donors are about 29 nm apart in a 20 nm film. In a sheet model with donors and traps placed at random and filled with their mean occupation, the potential fluctuates by 37 to 40 mV rms at the example's gate voltage, about $1.5\,V_T$ and far more than the bending across the film. The mean sheet charge is then 3 to 4 times the uniform value, but the sheet conductance stays within 10 % of the uniform one and its swing factor near 1.9. The values of $Q(0)$ and of the bending given above therefore belong to the smeared model, while the current is little changed.

**Q.** So if I measure a large swing and see the drain current level off within a few $V_T$, I should not blame the mathematics.

**A.** You should question the conditions. Slow traps or a second reference electrode can produce that combination. Repeating the drain sweep with longer waits, at the same gate voltage and temperature, helps to separate them: with slow traps the current keeps changing and the curve settles at the factor $n$, from below if the traps were frozen and from above if their emission current dominated, while an electrode's effect remains in the steady state. An electrode brings the drain factor close to 1 only if $C_t$ is small against $C_{ox}+C_b$. A steady early saturation does not prove an electrode either: contacts with a barrier that limits the current, which are outside this model, can also level it off within a few $V_T$. The numerical output below lists the remaining values for this device.

## Computed values

```
T = 300 K, VT = 25.85 mV
film 20 nm, oxide 100 nm
W = 100 um, L = 10 um
relative permittivity: film 10.0, oxide 3.9
trap density g = 1.0e+17 /cm3/eV
donors 4.0e+16 /cm3, N_C 5.0e+18 /cm3
mobility 10 cm2/Vs
trap band -1.5 to 0.0 eV, neutral at -0.6 eV from E_C
balance level eta_N = -0.200 eV
gate from flat band v = -0.30 V
Cox = 34.53 nF/cm2
Ct = 32.04 nF/cm2
trap screening length lambda = 74.3 nm, tau = 0.2690
n thin film = 1.9280
n with thickness = 1.9520
n from full Poisson swing = 1.9545
swing = 116.2 mV/decade
n VT = 50.46 mV
u front = -157.4 mV, u back = -151.9 mV
mean eta at source = -0.3537 eV
Q0/q: formula 1.144e+07, Poisson 1.145e+07 /cm2
plateau: formula 9.245 pA, Poisson 9.266 pA
plateau, thin-film formula 8.480 pA
plateau, channel solver 8.779 pA
I/Iplateau: VD(mV), law n_film, Poisson, law VT only
  25  0.3907  0.3903  0.6198
  50  0.6287  0.6283  0.8554
  100  0.8622  0.8619  0.9791
  200  0.9810  0.9809  0.9996
channel solver: VD(mV), following, frozen, two electrodes
  25  0.3907  0.6121  0.4803
  50  0.6276  0.8460  0.7287
  100  0.8584  0.9705  0.9237
  200  0.9754  0.9940  0.9908
VD for 95% of plateau: n VT law 151 mV, VT law 77 mV
swing factor: following 1.930, frozen 1.930
plateau ratio following/frozen = 1.920
gm(sat)/gd(0): following 1.011, frozen 0.527
drift share of current at mid-channel = 0.4814
two electrodes (Cb = Cox): gate factor 2.928 (solver 2.930), drain factor 1.464
mobility exponent 0.2: swing factor 1.6288
mobile/trap capacitance = 0.22 %
narrow tail (1e20 /cm3/eV, 15 meV)/uniform = 0.16 %
broad tail (1e19 /cm3/eV, 50 meV)/uniform = 13.8 %
degeneracy: exp(eta/VT) = 1.1e-06
lateral screening length = 51.6 nm
oxide field = 0.0143 MV/cm
capture cross-section 1e-16 cm2, thermal speed 1e+07 cm/s
trap emission time: source 0.17 ms, drain at VD = 200 mV 9.2 ms
channel charging time = 0.91 ms
```
